\section*{Positional Hopping Conductivity from Overlapping-Sphere Percolation}

\section{A current through scattered donors}

In lightly doped n-type gallium arsenide at a few kelvin, nearly all electrons sit on donors. If some donors are empty, a current can still flow by hops from a filled donor to an empty one. The donors lie at random, and the chance of a hop falls exponentially with distance. The rates therefore spread over many powers of ten, and it is not obvious which distance sets the conductivity: the mean spacing, the nearest-neighbour distance, or some other length.

The density of sites is $n$, and a localized state decays as $e^{-r/a}$. The algebra uses atomic units with carrier charge 1, and temperature appears as the energy $kT$. Until the real material is examined, all sites have the same energy, each site holds at most one carrier, and spin is left out.

\section{Two sites}

Take two fixed 1s orbitals $\psi=e^{-r}/\sqrt\pi$ at separation $R=r/a$. Lengths are in units of $a$ and energies in the matching Coulomb unit. The Hamiltonian is $H=-\tfrac12\nabla^2-1/r_A-1/r_B$. Since $\psi_B$ solves the one-centre problem with energy $E_0$,
\begin{equation}
H_{AB}=E_0S-K,\qquad H_{AA}=E_0-C,
\end{equation}
where $S=\int\psi_A\psi_B$, $K=\int\psi_A\psi_B/r_A=\int\psi_A\psi_B/r_B$ and $C=\int\psi_A^2/r_B$. The transfer amplitude between orthogonalized orbitals is
\begin{equation}
t=\frac{H_{AB}-SH_{AA}}{1-S^2}=-\frac{K-SC}{1-S^2}.
\end{equation}
With $\xi=(r_A+r_B)/R$, $\eta=(r_A-r_B)/R$ and volume element $(R/2)^3(\xi^2-\eta^2)\,d\xi\,d\eta\,d\varphi$,
\begin{align}
S&=\frac{R^3}{4}\int_1^\infty\! e^{-R\xi}\Big(2\xi^2-\frac23\Big)d\xi
=e^{-R}\Big(1+R+\frac{R^2}{3}\Big),\\
K&=\frac{R^3}{4}\,\frac2R\int_1^\infty\! e^{-R\xi}\,2\xi\,d\xi=e^{-R}(1+R).
\end{align}
In $K$ the factor $1/r_B=2/[R(\xi-\eta)]$ turned $\xi^2-\eta^2$ into $\xi+\eta$. The charge $\psi_A^2$ acts at distance $R$ as a point charge, apart from its tail, so $C=1/R$ up to terms of order $e^{-2R}$. Hence
\begin{equation}
K-SC\simeq e^{-R}\Big(1+R-\frac1R-1-\frac R3\Big)=e^{-R}\Big(\frac{2R}{3}-\frac1R\Big).
\end{equation}
Direct quadrature at $R=9$ gives 1.000000 times this expression.

A weak-coupling rate is proportional to $t^2$, that is, to $e^{-2r/a}$ times a power of $r$. I set the power aside for now and write $w_{ij}=w_0e^{-2r_{ij}/a}$. For a small polaron, the activation factor of the lattice belongs in $w_0$, provided it is the same for all pairs.

\section{From rates to conductances}

Let $n_i$ be 0 or 1, let $\mathbf d_{ij}=\mathbf r_j-\mathbf r_i$, and let a small force $\mathbf E$ act on the carriers. Detailed balance is kept if the rates $i\to j$ and $j\to i$ are $w_{ij}e^{h}$ and $w_{ij}e^{-h}$, with $h=\mathbf E\cdot\mathbf d_{ij}/2kT$. To first order in $h$ the mean net flow is
\begin{align}
J_{ij}&=w_{ij}\big[(1+h)\langle n_i(1-n_j)\rangle-(1-h)\langle n_j(1-n_i)\rangle\big]\nonumber\\
&=w_{ij}\big[\langle n_i\rangle-\langle n_j\rangle+h\langle n_i(1-n_j)+n_j(1-n_i)\rangle\big].
\end{align}
The products $n_in_j$ have cancelled in the first difference. The second bracket already carries $h$, so its zero-field average suffices. With equal energies all arrangements of the carriers are equally likely, and in a large system this average is $2f(1-f)$, where $f$ is the filling. Writing $\langle n_i\rangle=f+f(1-f)\phi_i/kT$ gives
\begin{equation}
J_{ij}=g_{ij}(\mathbf E\cdot\mathbf d_{ij}+\phi_i-\phi_j),\quad
g_{ij}=g_0e^{-2r_{ij}/a},\quad g_0=\frac{w_0f(1-f)}{kT}.
\end{equation}
Each pair is a resistor, and the steady state, $\sum_jJ_{ij}=0$, is Kirchhoff's law. No mean-field step was needed at linear order. As a test, the nonlinear master equation, with averages of products replaced by products of averages, was solved for 30 sites at $f=0.3$ and $n^{-1/3}/a=3$. Its small-field conductivity is 1.000000 times that of the circuit. This tests the reduction to a circuit. The absence of a mean-field step rests on the cancellation above, and for $N$ sites with a fixed number of carriers the exact zero-field average carries an extra factor $N/(N-1)$.

\section{A regular lattice, then random sites}

On a simple cubic lattice of spacing $\ell=n^{-1/3}$ with nearest-neighbour bonds, symmetry gives $\phi_i=0$. Each bond carries $gE\ell$ through an area $\ell^2$, so
\begin{equation}
\sigma_{\rm cubic}=g_0n^{1/3}e^{-2x},\qquad x=\frac{1}{a\,n^{1/3}}.
\end{equation}
The exponent has the expected form, with coefficient 2. For random sites the form survives but the coefficient must be found.

Consider the functional
\begin{equation}
P[\phi]=\frac12\sum_{i,j}g_{ij}(\mathbf E\cdot\mathbf d_{ij}+\phi_i-\phi_j)^2 .
\end{equation}
The sum contains each pair twice. Its derivative with respect to $\phi_i$ is $2\sum_jJ_{ij}$, so Kirchhoff's law makes $P$ stationary, and $P$, being a sum of squares, is then at its minimum. There one factor of the square can be replaced by $\mathbf E\cdot\mathbf d_{ij}$, since the $\phi$ terms drop out by current conservation. What is left is $\mathbf E\cdot\sum_{\rm pairs}J_{ij}\mathbf d_{ij}$, the volume $V$ times field times current density. Thus
\begin{equation}
\sigma=\frac{1}{VE^2}\min_\phi P[\phi].
\end{equation}
Two consequences follow. Raising any $g_{ij}$ cannot lower $\sigma$, and any trial $\phi$ gives an upper bound.

Now measure lengths in $n^{-1/3}$, with $\mathbf s_{ij}=n^{1/3}\mathbf d_{ij}$ and $\phi_i=En^{-1/3}\chi_i$. The square supplies $n^{-2/3}$ and $1/V=n/N$ supplies $n$, so with $\hat{\mathbf e}=\mathbf E/E$
\begin{equation}
\sigma=g_0n^{1/3}F(x),\quad
F(x)=\frac1N\min_\chi\frac12\sum_{i,j}e^{-2xs_{ij}}(\hat{\mathbf e}\cdot\mathbf s_{ij}+\chi_i-\chi_j)^2 .
\end{equation}

The simplest trial, $\chi=0$, amounts to averaging the rates:
\begin{equation}
F\le\frac12\int e^{-2xs}\,\frac{s^2}{3}\,4\pi s^2\,ds
=\frac{2\pi}{3}\,\frac{24}{(2x)^5}=\frac{\pi}{2x^5}.
\end{equation}
This has no exponential at all. At $x=10$ it equals $1.6\times10^{-5}$, while solving Kirchhoff's equations for random networks gives $F\approx e^{-19.36}=3.9\times10^{-9}$. The average rate is dominated by close pairs, which pass a carrier back and forth without moving it across the sample. What matters is whether the bonds connect.

\section{The map to overlapping spheres}

Keep the bonds with $r_{ij}\le d$ and forget the rest. Draw a sphere of radius $d/2$ around every site. Two spheres of this radius touch or overlap if and only if their centres are no farther apart than $d$. A cluster of joined sites is therefore a cluster of overlapping spheres, and the question whether the kept bonds cross the sample is the question whether the spheres do.

For independently placed sites, rescaling lengths leaves one parameter, the mean number of neighbours within $d$:
\begin{equation}
B=\frac{4\pi}{3}nd^3 .
\end{equation}
An endless cluster appears at a fixed number $B_c$, so the critical distance is
\begin{equation}
r_c=\Big(\frac{3B_c}{4\pi n}\Big)^{1/3}.
\end{equation}

A limit checks the picture. The expected number of chains of $k$ successive joined sites starting at a given site is at most $B^k$. For $B<1$ the mean cluster size is then at most $\sum_kB^k=1/(1-B)$, which is finite. Hence $B_c\ge1$ and $r_cn^{1/3}\ge0.62$.

The value itself is a numerical constant. I joined random sites in a periodic box in order of distance until a cluster closed on itself around the box. The mean closing distance is $r_cn^{1/3}=0.8688\pm0.0014$ for 8000 sites and $0.8683\pm0.0023$ for 1000 sites. The errors are statistical. The larger box gives $B_c=2.75\pm0.01$.

The spheres offer a second reading. A point is uncovered if no site lies within $d/2$ of it, which has probability $e^{-B/8}$. At threshold the covered fraction should be $1-e^{-B_c/8}=0.291$, and sampling random points gives 0.291. Less than a third of the volume is covered when the spheres first connect.

\section{Why the threshold sets the exponent}

The critical distance matters because the conductivity can be bounded from both sides. Choose a small $\delta>0$.

\emph{From below.} Delete all bonds longer than $r_+=(1+\delta)r_c$, and reduce every remaining conductance to $g_0e^{-2r_+/a}$. Both changes can only lower $\sigma$. What remains is a network of equal resistors above its percolation threshold, so
\begin{equation}
F\ge C_1(\delta)\,e^{-2(1+\delta)r_c/a},
\end{equation}
where $C_1$ is the scaled conductivity of this network with unit resistors. It does not depend on $a$. I use here the percolation result that it is positive above threshold.

\emph{From above.} Write the bracket in $P$ as $U_j-U_i$ with $U_i=\mathbf E\cdot\mathbf r_i-\phi_i$. Form the clusters of bonds no longer than $r_-=(1-\delta)r_c$. On each cluster take $U$ constant, equal to $\mathbf E\cdot\mathbf r$ at one of its members. Bonds with $r_{ij}\le r_-$ then contribute nothing. For the others $|U_j-U_i|\le E(r_{ij}+D_i+D_j)$, where $D_i$ is the diameter of the cluster containing $i$. Therefore
\begin{equation}
\sigma\le\frac{g_0e^{-2r_-/a}}{2V}\sum_{r_{ij}>r_-}e^{-2(r_{ij}-r_-)/a}(r_{ij}+D_i+D_j)^2 .
\end{equation}
For $x\ge1$ the exponential in the sum is no larger than its value at $x=1$. Below threshold, large clusters are exponentially rare, which is the second percolation result used, so the sum per volume is finite. Hence $F\le C_2(\delta)e^{-2(1-\delta)r_c/a}$ with $C_2$ independent of $a$.

Since $r_c/a=r_cn^{1/3}x$, taking logarithms and dividing by $x$ gives
\begin{equation}
-2(1+\delta)r_cn^{1/3}+\frac{\ln C_1}{x}\le\frac{\ln F}{x}\le-2(1-\delta)r_cn^{1/3}+\frac{\ln C_2}{x}.
\end{equation}
Let $x\to\infty$ first, which removes the constants, and then $\delta\to0$:
\begin{equation}
\lim_{x\to\infty}\frac{\ln F}{x}=-\alpha,\qquad
\alpha=2\Big(\frac{3B_c}{4\pi}\Big)^{1/3}=1.738\pm0.003 .
\end{equation}
To leading exponential order,
\begin{equation}
\sigma\sim\exp\Big(-\frac{\alpha}{a\,n^{1/3}}\Big).
\end{equation}
The sign $\sim$ refers to the logarithm. A prefactor that varies as a power of $x$ is not excluded.

\section{How close is the limit?}

At the minimum, a small change of $\chi$ does not alter $F$ to first order. Only the explicit $x$ in $e^{-2xs_{ij}}$ contributes to the derivative, so
\begin{equation}
-\frac{d\ln F}{dx}=2\langle s\rangle ,
\end{equation}
where each bond is weighted by the power it dissipates. The local slope is twice the mean length of the dissipating hops. Networks of 1000 sites, averaged over eight samples, give:

\begin{center}
\begin{tabular}{cccc}
$x$ & $\ln F$ & $-\alpha x$ & slope\\
5.0 & $-9.99$ & $-8.69$ & $1.965\pm0.008$\\
7.9 & $-15.57$ & $-13.79$ & $1.856\pm0.011$\\
10.0 & $-19.36$ & $-17.38$ & $1.827\pm0.012$\\
16.0 & $-30.20$ & $-27.80$ & $1.793\pm0.015$
\end{tabular}
\end{center}

The entries for $\ln F$ carry a sampling error of about 0.04 at $x=10$ and 0.1 at $x=16$. Boxes of about 4000 sites raise them by 0.03 to 0.1 and lower the slopes by about 0.01, so the last digit is not converged. The slope falls towards $\alpha$ and is 3\% above it at $x=16$. From $x=7.9$ upward the excess is close to $0.9/x$, which suggests a prefactor near $x^{-0.9}$. This is a conjecture from small boxes, not a derived exponent.

At $x=16$ the bottleneck can be located directly. Weakening all bonds longer than $1.2r_c$ by a factor of 100 leaves 98\% of the conductivity. Weakening all those longer than $0.8r_c$ leaves 1.0\%, so $\sigma$ follows them fully. The bonds between these two lengths control the current: shorter ones act as good contacts, and longer ones are bypassed.

\section{Donors in gallium arsenide}

The donor state in gallium arsenide is nearly isotropic, as the model requires. Rough typical values are $a=10$ nm, relative permittivity 13 and effective mass 0.067 electron masses. I take $n=10^{15}$ cm$^{-3}$, half-filled donors and 2.5 K. Then $n^{-1/3}=10^{-5}$ cm $=100$ nm and $x=10$, so
\begin{equation}
r_c=0.869\times100\ \text{nm}=86.9\ \text{nm}\ (869\ \text{\AA}),\qquad
e^{-\alpha x}=e^{-17.38}=2.8\times10^{-8}.
\end{equation}
The network value $e^{-19.36}$ is about seven times smaller than this bare exponential. It is about twice the cubic-lattice value $e^{-20}$.

Double the density with $a$, $w_0$, filling and temperature held fixed. Then $x$ falls to 7.94, and the exponential alone predicts a rise by $e^{1.738\times2.06}\approx36$. The full network gives $2^{1/3}e^{19.36-15.57}\approx56$. The leading law captures the scale of the change but not its value within a factor of 1.5. A 10\% larger $a$ at fixed density raises the exponential by $e^{17.38(1-1/1.1)}\approx4.9$.

The assumption of equal energies fails in this material. Charged impurities shift the donor levels by amounts of the order of the Coulomb energy at the mean spacing, $1.1\times10^{-3}$ eV, which is 5.1 $kT$ here. I take this value as the spread for a rough estimate. The true spread depends on the compensation and on how the carriers arrange themselves, and it can be larger. For energies large against $kT$, measured from the Fermi level, occupation and phonon factors add to the bond exponent the term
\begin{equation}
\frac{\varepsilon_{ij}}{kT}=\frac{|\varepsilon_i|+|\varepsilon_j|+|\varepsilon_i-\varepsilon_j|}{2kT}.
\end{equation}
With uncorrelated normal site energies of that spread, the percolation threshold of $2r_{ij}/a+\varepsilon_{ij}/kT$ rises by 5.5, which lowers the exponential factor in $\sigma$ by about 250. Occupation is now contained in $\varepsilon_{ij}$, so the factor $f(1-f)=1/4$ in $g_0$ no longer applies. Keeping it, as the rough estimate below does, makes $\sigma$ too small by up to a factor of 4. The distance law is thus one factor of the conductivity, not its full value. The density dependence changes too, because the spread grows like $n^{1/3}$ while the distance term shrinks. The size of that change is not computed here. Correlations between real donor energies are not included, nor is the attraction between the hopping electron and the empty donor it leaves behind, which is of the same order as the spread. The rise of 5.5 is therefore a rough figure, uncertain by a few units in the exponent.

The power of $r$ set aside earlier multiplies the critical rate by about $(2R/3-1/R)^2=e^{3.5}$ at $R=r_c/a$. The bare power $(r_c/a)^2$ is $e^{4.3}$, and the two differ by a nearly constant factor close to $4/9$. It lowers the local slope by $2/x=0.2$, and it multiplies the gain on doubling $n$ by $2^{-2/3}=0.63$, which for equal energies turns 56 into about 35. Neither correction alters the limit at large $x$ for equal energies: the power adds only a logarithm to the exponent, and the energy term is then absent.

Conduction through the band competes as the temperature rises. The binding energy $1/(2\kappa a)$, with $\kappa$ the permittivity, is $5.5\times10^{-3}$ eV, or 25.7 $kT$. With a rough attempt rate $w_0=10^{12}$ s$^{-1}$, a rough band mobility of $10^4$ cm$^2$/Vs, and the energy shift included, hopping gives $3\times10^{-10}$ S/cm and the band $2\times10^{-18}$ S/cm. With these inputs hopping exceeds the band contribution at 2.5 K by about eight powers of ten. The size of this margin is rough: a larger energy spread lowers the hopping value exponentially, and a Fermi level raised by the charged impurities increases the band value exponentially. The linear response assumed throughout also needs a field well below $kT/(er_c)=2.5\times10^{-5}$ MV/cm, or 25 V/cm, at which a uniform field would supply the energy $kT$ over the distance $r_c$. This is only an upper scale: the voltage gathers on the critical bonds, so the drop over such a bond exceeds $Er_c$, and impact ionization of the donors may set in at lower fields still. The numerical output below lists the inputs and results.

\section*{Computed values}
\begin{verbatim}
PERCOLATION (length unit n^(-1/3))
r_c, 1000 sites: 0.8683 +- 0.0023
r_c, 8000 sites (used): 0.8688 +- 0.0014
B_c: 2.747 +- 0.013
alpha: 1.738 +- 0.003
neighbours within r_c, counted: 2.748
covered fraction, sampled: 0.2914
covered fraction, 1-exp(-B_c/8): 0.2906
CHECKS OF THE MICROSCOPIC STEPS
1s amplitude / asymptote at R=9: 1.000000
master equation / circuit: 1.000000
RESISTOR NETWORK (1000 sites, 8 samples)
x=5.000: ln F=-9.99, -alpha x=-8.69, slope=1.965 +- 0.008
x=7.937: ln F=-15.57, -alpha x=-13.79, slope=1.856 +- 0.011
x=10.000: ln F=-19.36, -alpha x=-17.38, slope=1.827 +- 0.012
x=16.000: ln F=-30.20, -alpha x=-27.80, slope=1.793 +- 0.015
slope by finite difference / by dissipation: 1.00001
x=16, bonds beyond a cut weakened 100 times, sigma kept (3 samples):
  cut 1.2 r_c: 0.982
  cut 0.8 r_c: 0.0100
EXAMPLE: shallow donors in GaAs, rough inputs
a: 10.0 nm; density: 1.0e+15 cm^-3
permittivity: 13.0; mass: 0.067 m_e
temperature: 2.5 K; kT: 2.154e-04 eV
n^(-1/3): 100.0 nm; x: 10.00
r_c: 86.9 nm = 869 angstrom
exponent alpha x: 17.38; factor: 2.84e-08
density doubled, sigma ratio, exponential only: 36.0
density doubled, sigma ratio, full network: 56.1
a raised by 10 percent, ratio, exponential only: 4.85
NEGLECTED EFFECTS FOR THE EXAMPLE
Coulomb energy spread: 1.11e-03 eV = 5.14 kT
rise of percolation exponent from it: 5.51
ln (r_c/a)^2 from hydrogenic rate: 4.32
slope change from that power, 2/x: 0.200
donor binding energy: 5.54e-03 eV
attempt rate: 1e+12 1/s; filling: 0.5
band mobility: 1e+04 cm2/Vs
hopping conductivity, rough: 2.9e-10 S/cm
band conductivity, rough: 1.8e-18 S/cm
field where e F r_c = kT: 2.5e-05 MV/cm
\end{verbatim}
